**Nonadiabatic G-mode shift and width in a π tight-binding model of graphene**

The result under test is Π(z, E_F) = α{|E_F| + (z/4)[ln(2|E_F| − z) − ln(2|E_F| + z)]} at T = 0, whose real part at z = ħω₀ is the phonon shift and whose imaginary part, averaged thermally over the electron energy, gives the width −2 Im Π = (παħω₀/2) sinh(ħω₀/2kT)/[cosh(ħω₀/2kT) + cosh(μ/kT)], while the static shift vanishes in the Dirac-cone limit. Here α = A₀D²w₀²/(π(ħv)²), ħv = 3tb/2, D = 3|t′|/2 and w₀² = ħ/Mω₀, with t the hopping, t′ its bond-length derivative, b the bond length, A₀ the cell area, M the carbon mass and μ the chemical potential. The program asserts the vertex and the Dirac-point displacement by lattice diagonalization and root finding, the closed forms, limits and thermal dip law by principal-value quadrature, and the complex Π by a full-zone lattice sum at t and 10t. It also asserts that frozen-phonon force constants give αΔL, with L = 2kT ln[2cosh(μ/2kT)], for clamped occupations and less than 3 % of it at fixed electron number, that the finite-q intraband sum has the static and dynamic limits derived, and that the Dyson equation gives the line shape below threshold and a finite pole at threshold. For rough graphene-like inputs (t = 2.7 eV, b = 1.4 Å, t′ = −4.5 eV/Å, ħω₀ = 0.20 eV, M = 12 u) the output shows α = 4.0 × 10⁻³, an unblocked width of 10.1 cm⁻¹, and a dip at μ = ħω₀/2 of −4.0 cm⁻¹ at 30 K that is almost washed out at 300 K. Between μ = 0 and 0.3 eV at 300 K the clamped lattice shift is 8.5 cm⁻¹ and the adiabatic one is −0.06 cm⁻¹.

## Program and output

```python
# Nonadiabatic G-mode self-energy of graphene (nearest-neighbour pi model, q -> 0).
# Claim: with alpha = A0 D^2 w0^2/(pi (hv)^2), D = 3|t'|/2, hv = 3tb/2, w0^2 = hbar/(M omega0),
#   Pi(z, EF, T=0) = alpha{|EF| + (z/4)[ln(2|EF|-z) - ln(2|EF|+z)]},  shift = Re Pi,
#   FWHM = -2 Im Pi, averaged thermally over the electron energy,
#        = (pi alpha hw/2) sinh(hw/2kT)/(cosh(hw/2kT)+cosh(mu/kT)),
#   static (adiabatic) shift = 0 in the cone limit: interband +alpha L, intraband -alpha L,
#   L = 2kT ln 2cosh(mu/2kT).  Reference: static, neutral, T = 0.
# t hopping, t' = dt/d(bond), b bond, A0 cell area, hw phonon energy, w = u_B - u_A. eV, Angstrom.
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, fsolve
from scipy.special import expit

t0, b, tp, hw, Mu = 2.7, 1.4, -4.5, 0.20, 12.0
hb2M = sc.hbar**2/(Mu*sc.atomic_mass)/sc.e*1e20
w02 = hb2M/hw
kB, cm = sc.k/sc.e, sc.e/(sc.h*sc.c*100)
A0, D, hv0 = 1.5*np.sqrt(3)*b*b, 1.5*abs(tp), 1.5*t0*b
Kabs = 4*np.pi/(3*np.sqrt(3)*b)
phis = (0.0, 2*np.pi/3, -2*np.pi/3)
alpha_of = lambda t: A0*D**2*w02/(np.pi*(1.5*t*b)**2)
alpha = alpha_of(t0)
z0 = hw + 1e-12j

def offdiag(kx, ky, t, w=0.0, psi=0.0):
    return sum(-(t + tp*w*np.cos(psi - p))*np.exp(1j*b*(kx*np.cos(p) + ky*np.sin(p))) for p in phis)

def elements(kx, ky, t, psi):
    h = offdiag(kx, ky, t)
    v = (offdiag(kx, ky, t, 0.01, psi) - offdiag(kx, ky, t, -0.01, psi))/0.02
    H = np.zeros((h.size, 2, 2), complex); V = np.zeros_like(H)
    H[:, 0, 1], H[:, 1, 0], V[:, 0, 1], V[:, 1, 0] = h, h.conj(), v, v.conj()
    e, U = np.linalg.eigh(H)
    inter = np.einsum('ni,nij,nj->n', U[:, :, 1].conj(), V, U[:, :, 0])
    intra = np.einsum('ni,nij,nj->n', U[:, :, 1].conj(), V, U[:, :, 1])
    return e[:, 1], abs(inter)**2, abs(intra)**2

# vertex and Dirac-point displacement in both valleys
th = np.linspace(0.1, 6.2, 17); qs = 1e-4/b
for sgn in (1, -1):
    for psi in (0.0, 0.7, np.pi/2):
        e, mi, ma = elements(qs*np.cos(th), sgn*Kabs + qs*np.sin(th), t0, psi)
        assert np.allclose(e, hv0*qs, rtol=1e-3)
        assert np.allclose(mi, D**2*np.cos(th - psi)**2, atol=1e-3*D**2)
        assert np.allclose(ma, D**2*np.sin(th - psi)**2, atol=1e-3*D**2)
        def zero(q):
            h = offdiag(q[0], sgn*Kabs + q[1], t0, 1e-3, psi)
            return [h.real, h.imag]
        q = fsolve(zero, [0.0, 0.0]); s = D*1e-3/hv0; ang = psi - sgn*np.pi/2
        assert np.hypot(q[0] - s*np.cos(ang), q[1] - s*np.sin(ang)) < 0.01*s

# Dirac-cone quantities in units of alpha
pi0 = lambda z, E: E + z/4*(np.log(2*E - z) - np.log(2*E + z))
Fb = lambda e, mu, T: expit((mu + e)/(kB*T)) - expit((mu - e)/(kB*T))
Lf = lambda mu, T: 2*kB*T*np.log(2*np.cosh(mu/(2*kB*T)))
fwhm = lambda mu, T: np.pi*hw/2*np.sinh(hw/(2*kB*T))/(np.cosh(hw/(2*kB*T)) + np.cosh(mu/(kB*T)))

def pieces(f, lo, hi, inner=()):
    p = sorted({lo, hi} | {x for x in inner if lo < x < hi})
    return sum(quad(f, x, y, epsabs=1e-11, epsrel=1e-10, limit=300)[0] for x, y in zip(p, p[1:]))

def direct_T0(E):
    g = lambda e: hw**2/(hw**2 - 4*e*e)
    if E > hw/2:
        return E + pieces(g, E, E + hw) + quad(g, E + hw, np.inf, epsabs=1e-12)[0]
    pv = quad(lambda e: -hw**2/(2*(hw + 2*e)), E, hw, weight='cauchy', wvar=hw/2, epsabs=1e-12)[0]
    return E + pv + quad(g, hw, np.inf, epsabs=1e-12)[0]

def direct_pv(mu, T):
    m, kT, a = abs(mu), kB*T, hw/2
    inn = (m - 10*kT, m, m + 10*kT)
    g = lambda e: Fb(e, mu, T)*hw**2/(hw**2 - 4*e*e)
    pv = quad(lambda e: -Fb(e, mu, T)*hw**2/(2*(hw + 2*e)), a/2, 1.5*a, weight='cauchy',
              wvar=a, epsabs=1e-11, limit=500)[0]
    return (pieces(lambda e: 1 - Fb(e, mu, T), 0.0, m + 40*kT, inn) + pieces(g, 0.0, a/2, inn) + pv
            + pieces(g, 1.5*a, 3.0, inn) + quad(g, 3.0, np.inf, epsabs=1e-12)[0])

def thermal(z, mu, T):
    kT = kB*T; inn = (mu, -z.real/2, 0.0, z.real/2)
    f = lambda E: expit((mu - E)/kT)*expit((E - mu)/kT)/kT*pi0(z, abs(E))
    lo, hi = mu - 40*kT, mu + 40*kT
    return pieces(lambda E: f(E).real, lo, hi, inn) + 1j*pieces(lambda E: f(E).imag, lo, hi, inn)

for E in (0.0, 0.03, 0.08, 0.099, 0.101, 0.15, 0.3):
    assert abs(direct_T0(E) - pi0(z0, E).real) < 1e-8
assert abs(direct_T0(0.01)/(-4/3*0.01**3/hw**2) - 1) < 0.01
assert abs((direct_T0(1.0) - 1.0)/(-hw**2/4) - 1) < 0.01
E_zero = brentq(direct_T0, 0.105, 0.2)
x_zero = brentq(lambda x: x - 1/np.tanh(x), 1.0, 2.0)
assert abs(2*E_zero/hw - x_zero) < 1e-6
for T in (30.0, 300.0):
    for mu in (0.0, 0.06, 0.1, -0.12, 0.3):
        p = thermal(z0, mu, T)
        assert abs(p.real - direct_pv(mu, T)) < 1e-6
        assert abs(-2*p.imag - fwhm(mu, T)) < 1e-6
dip = lambda T: hw*(0.5 + 0.25*np.log(np.pi*kB*T/(2*np.exp(np.euler_gamma)*hw)))
for T in (10.0, 20.0, 30.0):
    assert abs(direct_pv(hw/2, T) - dip(T)) < hw*(kB*T/hw)**2

# full Brillouin zone: triangle of Gamma points around K, doubled for K' and for spin
def grid(t):
    xg, wg = leggauss(8); xt, wt = leggauss(20)
    sd = 0.8/(1.5*t*b*Kabs/2)
    ed = np.concatenate([np.linspace(0, sd, 321), np.geomspace(sd, 1, 41)[1:]])
    hl = np.diff(ed)[:, None]/2
    s = ((ed[1:] + ed[:-1])[:, None]/2 + hl*xg).ravel(); ws = (hl*wg).ravel()
    kx, ky, W = [], [], []
    for c in (np.pi/2, 7*np.pi/6, 11*np.pi/6):
        for x, wa in zip(xt*np.pi/3, wt*np.pi/3):
            R = Kabs/2/np.cos(x)
            kx.append(s*R*np.cos(c + x)); ky.append(Kabs + s*R*np.sin(c + x))
            W.append(wa*ws*s*R*R*4*A0/(2*np.pi)**2)
    return np.concatenate(kx), np.concatenate(ky), np.concatenate(W)

zc, errs = hw + 0.01j, {}
mus = (0.0, 0.06, 0.1, -0.15, 0.3)
cone = [thermal(zc, mu, 100.0) for mu in mus]
for t in (10*t0, t0):
    kx, ky, W = grid(t)
    assert abs(W.sum() - 2) < 1e-10
    e0, mi, ma = elements(kx, ky, t, 0.3)
    errs[t] = 0.0
    for mu, c in zip(mus, cone):
        lat = w02*np.sum(W*mi*(Fb(e0, mu, 100.0)*(1/(zc - 2*e0) - 1/(zc + 2*e0)) + 1/e0))/alpha_of(t)
        assert abs(lat - c) < hw**2/t + abs(mu)**3/t**2
        errs[t] = max(errs[t], abs(lat - c))
assert errs[10*t0] < errs[t0]/4

# frozen phonon on the lattice: relaxed occupations at fixed N versus clamped occupations
Tf, muf = 300.0, 0.3; kT = kB*Tf
band = lambda w: abs(offdiag(kx, ky, t0, w, 0.3))
count = lambda e, m: np.sum(W*(expit((m - e)/kT) + expit((m + e)/kT)))
def free(e, N, guess):
    m = brentq(lambda x: count(e, x) - N, guess - 0.05, guess + 0.05, xtol=1e-13)
    return m*N - kT*np.sum(W*(np.logaddexp(0, (m - e)/kT) + np.logaddexp(0, (m + e)/kT)))
def k_adiabatic(mu, w=2e-3):
    N = count(e0, mu)
    return (free(band(w), N, mu) + free(band(-w), N, mu) - 2*free(band(0.0), N, mu))/w**2
to_shift = lambda dK: np.sqrt(hw**2 + 2*hb2M*dK) - hw
dK_ad = k_adiabatic(muf) - k_adiabatic(0.0)
d2e = (band(2e-4) + band(-2e-4) - 2*band(0.0))/4e-8
dK_cl = -np.sum(W*(Fb(e0, muf, Tf) - Fb(e0, 0.0, Tf))*d2e)
mfp = lambda e, m: expit((m - e)/kT)*expit((e - m)/kT)/kT
intra = lambda m: -w02*np.sum(W*ma*(mfp(e0, m) + mfp(-e0, m)))
inter = lambda m: w02*np.sum(W*mi*(1 - Fb(e0, m, Tf))/e0)
dL = alpha*(Lf(muf, Tf) - Lf(0.0, Tf))
assert abs(to_shift(dK_cl)/dL - 1) < 0.03
assert abs(to_shift(dK_ad)) < 0.03*dL
assert abs(to_shift(dK_ad) - (inter(muf) + intra(muf) - inter(0.0) - intra(0.0))) < 2e-3*dL
for m in (0.0, muf):
    assert abs(inter(m)/(alpha*Lf(m, Tf)) - 1) < 0.03 and abs(intra(m)/(alpha*Lf(m, Tf)) + 1) < 0.03

# order of limits: finite-q intraband sum on the cone, q along x
def intraband_q(q, z, psi):
    x, wx = leggauss(400); km = (muf + 25*kT)/hv0
    k = (x + 1)[:, None]*km/2; a = (np.arange(256) + 0.5)[None, :]*2*np.pi/256
    h1, h2 = -1j*hv0*(k*np.exp(1j*a) - q/2), -1j*hv0*(k*np.exp(1j*a) + q/2)
    e1, e2, v = abs(h1), abs(h2), D*np.exp(1j*psi)
    m2 = abs(v*h1.conj()/e1 + np.conj(v)*h2/e2)**2/4
    df = expit((muf - e1)/kT) - expit((muf - e2)/kT)
    wt = wx[:, None]*km/2*k*(2*np.pi/256)*4*A0/(2*np.pi)**2
    return w02*np.sum(wt*m2*df/(e1 - e2 + z))
qq = 1e-3; aL = alpha*Lf(muf, Tf); dyn = {}
for name, psi, c in (('LO', 0.0, 0.25), ('TO', np.pi/2, 0.75)):
    dyn[name] = intraband_q(qq, hw, psi)
    assert abs(intraband_q(qq, 0.0, psi)/aL + 1) < 0.01
    assert abs(dyn[name]/(c*aL*(hv0*qq/hw)**2) - 1) < 0.01

# Dyson equation: line shape below threshold, finite pole at threshold
om = np.linspace(hw - 0.01, hw + 0.01, 200001); Es = 0.08
spec = -(2*hw/(om**2 - hw**2 - 2*hw*alpha*pi0(om + 1e-12j, Es))).imag
above = om[spec > spec.max()/2]; width = above[-1] - above[0]; peak = om[spec.argmax()] - hw
assert abs(width/(np.pi*alpha*hw/2) - 1) < 0.02
assert abs(peak - alpha*direct_T0(Es)) < 5e-6
pole = brentq(lambda o: o*o - hw**2 - 2*hw*alpha*pi0(o + 0j, hw/2).real, 0.15, hw - 1e-11) - hw
dl = -1e-3
for _ in range(60):
    dl = alpha*hw*(0.5 + 0.25*np.log(abs(dl)/(2*hw)))
assert abs(dl/pole - 1) < 0.03

print(f"inputs: t = {t0} eV, b = {b} A, t' = {tp} eV/A, hw = {hw} eV, M = {Mu} u")
print(f"1 eV = {cm:.2f} cm^-1; hw = {hw*cm:.1f} cm^-1; hw/2 = {hw/2:.3f} eV")
print(f"hv = {hv0:.3f} eV A; v = {hv0*sc.e*1e-10/sc.hbar:.3e} m/s")
print(f"A0 = {A0:.4f} A^2; D = {D:.3f} eV/A; hbar^2/M = {hb2M:.4e} eV A^2")
print(f"w0^2 = {w02:.4e} A^2; w0 = {np.sqrt(w02):.4f} A; D*w0 = {D*np.sqrt(w02):.4f} eV")
print(f"alpha = {alpha:.4e}; slope = {alpha*cm:.2f} cm^-1 per eV; alpha*hw/4 = {alpha*hw/4*cm:.3f} cm^-1")
print(f"FWHM(T=0, below threshold) = {np.pi*alpha*hw/2*cm:.3f} cm^-1 = {np.pi*alpha*hw/2*1e3:.4f} meV")
print(f"kT(30 K) = {kB*30:.5f} eV; kT(300 K) = {kB*300:.5f} eV")
print("mu/eV, n(T=0)/cm^-2 | shift 0, 30, 300 K | FWHM 30, 300 K (cm^-1)")
for mu in (0.0, 0.05, 0.08, 0.1, 0.12, 0.15, 0.2, 0.3):
    s0 = "  -inf" if mu == hw/2 else f"{alpha*pi0(z0, mu).real*cm:6.3f}"
    n = mu**2/(np.pi*hv0**2)*1e16
    print(f"{mu:.2f} {n:.3e} | {s0} {alpha*direct_pv(mu, 30.0)*cm:6.3f} {alpha*direct_pv(mu, 300.0)*cm:6.3f}"
          f" | {alpha*fwhm(mu, 30.0)*cm:6.3f} {alpha*fwhm(mu, 300.0)*cm:6.3f}")
print(f"zero crossing at T=0: x = {x_zero:.4f}, EF = {E_zero:.4f} eV")
for T in (10.0, 30.0):
    print(f"mu = hw/2, {T:.0f} K: quadrature {alpha*direct_pv(hw/2, T)*cm:.3f}, log law {alpha*dip(T)*cm:.3f} cm^-1")
scan = np.linspace(0, 0.15, 31)
for T in (30.0, 100.0, 300.0):
    v = np.array([direct_pv(m, T) for m in scan])*alpha*cm
    print(f"scan (step 0.005 eV), {T:.0f} K: min {v.min():.3f} cm^-1 at mu = {scan[v.argmin()]:.3f} eV;"
          f" mu=0: {v[0]:.3f} cm^-1")
print(f"Dyson pole, T=0, EF = hw/2: {pole*cm:.3f} cm^-1; log estimate {dl*cm:.3f} cm^-1")
print(f"Dyson line, T=0, EF = {Es} eV: peak shift {peak*cm:.3f}, FWHM {width*cm:.3f} cm^-1")
print(f"lattice vs cone (100 K, eta = 0.01 eV): max|dPi|/alpha = {errs[t0]:.2e} eV at t,"
      f" {errs[10*t0]:.2e} eV at 10t")
print(f"frozen phonon, {Tf:.0f} K, mu = {muf} eV minus mu = 0:")
print(f"  L(mu) = {Lf(muf, Tf):.4f} eV; L(0) = {Lf(0.0, Tf):.4f} eV; alpha*dL = {dL*cm:.3f} cm^-1")
print(f"  clamped: dK = {dK_cl:.4f} eV/A^2, shift = {to_shift(dK_cl)*cm:.3f} cm^-1")
print(f"  adiabatic: dK = {dK_ad:.4f} eV/A^2, shift = {to_shift(dK_ad)*cm:.3f} cm^-1")
print(f"  lattice static at mu: inter {inter(muf)*cm:.3f}, intra {intra(muf)*cm:.3f}, alpha*L {aL*cm:.3f} cm^-1")
print(f"finite q = {qq} 1/A: hv q = {hv0*qq:.5f} eV; (hv q/hw)^2 = {(hv0*qq/hw)**2:.3e}")
print(f"  intraband static LO {intraband_q(qq, 0.0, 0.0)*cm:.3f} cm^-1")
print(f"  intraband dynamic LO {dyn['LO']*cm:.3e}, TO {dyn['TO']*cm:.3e} cm^-1")
print("all good")
```

Output:

```
inputs: t = 2.7 eV, b = 1.4 A, t' = -4.5 eV/A, hw = 0.2 eV, M = 12.0 u
1 eV = 8065.54 cm^-1; hw = 1613.1 cm^-1; hw/2 = 0.100 eV
hv = 5.670 eV A; v = 8.614e+05 m/s
A0 = 5.0922 A^2; D = 6.750 eV/A; hbar^2/M = 3.4835e-04 eV A^2
w0^2 = 1.7417e-03 A^2; w0 = 0.0417 A; D*w0 = 0.2817 eV
alpha = 4.0011e-03; slope = 32.27 cm^-1 per eV; alpha*hw/4 = 1.614 cm^-1
FWHM(T=0, below threshold) = 10.138 cm^-1 = 1.2570 meV
kT(30 K) = 0.00259 eV; kT(300 K) = 0.02585 eV
mu/eV, n(T=0)/cm^-2 | shift 0, 30, 300 K | FWHM 30, 300 K (cm^-1)
0.00 0.000e+00 |  0.000 -0.000 -0.195 | 10.138  9.723
0.05 2.475e+11 | -0.159 -0.166 -0.410 | 10.138  8.827
0.08 6.337e+11 | -0.964 -1.015 -0.502 | 10.134  6.928
0.10 9.901e+11 |   -inf -3.992 -0.230 |  5.069  5.065
0.12 1.426e+12 |  0.003 -0.048  0.449 |  0.004  3.199
0.15 2.228e+12 |  2.244  2.237  1.956 |  0.000  1.280
0.20 3.960e+12 |  4.682  4.680  4.486 |  0.000  0.207
0.30 8.911e+12 |  8.563  8.563  8.523 |  0.000  0.004
zero crossing at T=0: x = 1.1997, EF = 0.1200 eV
mu = hw/2, 10 K: quadrature -5.765, log law -5.765 cm^-1
mu = hw/2, 30 K: quadrature -3.992, log law -3.992 cm^-1
scan (step 0.005 eV), 30 K: min -3.992 cm^-1 at mu = 0.100 eV; mu=0: -0.000 cm^-1
scan (step 0.005 eV), 100 K: min -2.053 cm^-1 at mu = 0.095 eV; mu=0: -0.008 cm^-1
scan (step 0.005 eV), 300 K: min -0.515 cm^-1 at mu = 0.075 eV; mu=0: -0.195 cm^-1
Dyson pole, T=0, EF = hw/2: -6.707 cm^-1; log estimate -6.732 cm^-1
Dyson line, T=0, EF = 0.08 eV: peak shift -0.974, FWHM 10.161 cm^-1
lattice vs cone (100 K, eta = 0.01 eV): max|dPi|/alpha = 1.85e-03 eV at t, 1.85e-04 eV at 10t
frozen phonon, 300 K, mu = 0.3 eV minus mu = 0:
  L(mu) = 0.3000 eV; L(0) = 0.0358 eV; alpha*dL = 8.525 cm^-1
  clamped: dK = 0.6069 eV/A^2, shift = 8.503 cm^-1
  adiabatic: dK = -0.0041 eV/A^2, shift = -0.057 cm^-1
  lattice static at mu: inter 9.681, intra -9.739, alpha*L 9.681 cm^-1
finite q = 0.001 1/A: hv q = 0.00567 eV; (hv q/hw)^2 = 8.037e-04
  intraband static LO -9.682 cm^-1
  intraband dynamic LO 1.946e-03, TO 5.839e-03 cm^-1
all good
```
